# Why equal gate voltage can give a negative transfer-length contact resistance

**Question.** In the transfer-length method I measure transistors that differ only in channel length, plot the total resistance against length, and read twice the contact resistance from the intercept at zero length. My channel is a two-dimensional semiconductor above a common back gate, so I compare all devices at the same gate voltage and take their carrier densities to be equal. The thresholds do differ somewhat from device to device. Can that spoil the intercept even when the points lie close to a straight line? Could it even make the contact resistance negative, and what should I hold fixed instead?

**Answer.** Yes to both. The gate voltage does not set the density; the gate voltage measured from each device's own threshold does, provided the gate capacitance is the same. If the threshold varies systematically with length, so does the sheet resistance, and the straight-line fit assigns part of that variation to the contacts.

**What one device measures**

Take an n-type channel of length $L$. Let $I$ be the current per unit width, $R_c$ the width-normalised resistance of one contact, $C$ the gate capacitance per area, $\mu$ the mobility, $V_T$ the threshold and $V_d$ a small drain bias. For now $\mu$, $C$ and $R_c$ are constants common to all devices. The channel potential $V$ runs from $a=IR_c$ at the source end to $b=V_d-IR_c$ at the drain end. In the gradual-channel model, above threshold,

$$I=\mu C\,(V_G-V_T-V)\,\frac{dV}{dx}.$$

Integrating over the length gives

$$IL=\mu C\,(b-a)\left[V_G-V_T-\frac{a+b}{2}\right].$$

Since $a+b=V_d$ and $b-a=V_d-2IR_c$, define

$$v=V_G-V_T-\frac{V_d}{2},$$

so that $IL=\mu Cv\,(V_d-2IR_c)$. Division by $\mu CvI$ gives the total resistance $r=V_d/I$:

$$r=2R_c+L\rho,\qquad \rho=\frac{1}{\mu Cv}.$$

The mid-channel density is $n=Cv/q$. The term $V_d/2$ shifts all devices equally and does no harm. A difference in $V_T$ does: at equal $V_G$, each device then has its own $\rho$, and the points no longer lie on a common line with intercept $2R_c$.

**Two devices**

Let $L_2>L_1$. The line through $(L_1,r_1)$ and $(L_2,r_2)$ has the intercept

$$b_0=\frac{L_2r_1-L_1r_2}{L_2-L_1}=2R_c+\frac{L_1L_2(\rho_1-\rho_2)}{L_2-L_1}.$$

At equal gate voltage $v_2-v_1=-(V_{T2}-V_{T1})$, and $\rho_1-\rho_2=(v_2-v_1)/(\mu Cv_1v_2)$. Therefore

$$b_0-2R_c=-\frac{L_1L_2\,(V_{T2}-V_{T1})}{\mu C\,v_1v_2\,(L_2-L_1)}.\tag{1}$$

If the longer device has the higher threshold, it has fewer carriers and a higher sheet resistance. The line becomes too steep and its intercept too low. The first form of $b_0$ shows that it is negative exactly when $r_2/L_2>r_1/L_1$, that is, when resistance grows faster than in proportion to length.

To find the threshold difference $\Delta V$ at which the intercept vanishes, put $v_2=v_1-\Delta V$ and $b_0=0$ in (1):

$$\Delta V=Kv_1(v_1-\Delta V),\qquad K=\frac{2R_c\mu C(L_2-L_1)}{L_1L_2}.$$

Collecting the terms in $\Delta V$ gives

$$\Delta V=\frac{Kv_1^2}{1+Kv_1}.$$

Good contacts, with small $R_c$, need only a small shift to appear negative.

**A least-squares fit to many devices**

For $N$ devices let $\bar L$ and $\sigma^2$ be the mean and variance of the lengths, with division by $N$. The fitted slope is $\sum_i(L_i-\bar L)r_i/(N\sigma^2)$, and the intercept is $\bar r-\bar L\times\text{slope}$. Hence

$$b_0=\sum_i w_ir_i,\qquad w_i=\frac1N-\frac{\bar L(L_i-\bar L)}{N\sigma^2}.$$

These weights satisfy $\sum w_i=1$ and $\sum w_iL_i=0$, so

$$b_0=2R_c+\sum_iw_iL_i\rho_i.\tag{2}$$

The sum vanishes if all $\rho_i$ are equal. Now let $V_T=V_0+\beta(L-\bar L)$, and let $v$ and $\rho$ denote the values at $V_T=V_0$. To first order in the shift,

$$\rho_i\simeq\rho\left[1+\frac{\beta(L_i-\bar L)}{v}\right].$$

Because $\sum w_iL_i=0$, only $\sum w_iL_i^2$ survives in (2). Write $L_i=\bar L+d_i$ and let $\mu_3$ be the mean of $d_i^3$. The mean of $L_i^2$ is $\bar L^2+\sigma^2$, and the mean of $d_iL_i^2$ is $2\bar L\sigma^2+\mu_3$. Thus

$$b_0-2R_c\simeq\frac{\rho\beta}{v}M,\qquad M=\sigma^2-\bar L^2-\frac{\bar L\mu_3}{\sigma^2}.\tag{3}$$

The slope is wrong too. The fitted slope of $L(L-\bar L)$ is $(2\bar L+\mu_3/\sigma^2)-\bar L$, so the apparent sheet resistance exceeds $\rho$ by $\rho\beta(\bar L+\mu_3/\sigma^2)/v$.

The sign of the intercept error does not rely on this expansion. The residuals $e_i$ of the fit obey $\sum e_i=0$ and $\sum e_iL_i=0$. If they are not all zero, they must change sign at least twice along the length axis: with a single change at $L_*$, all nonzero terms of $\sum e_i(L_i-L_*)$ would have the same sign, yet that sum is zero. The fitted line therefore meets the smooth curve $r(L)$ at two positive lengths within the measured range. (If all residuals vanish, any two devices serve.) Equation (1) applies to those two lengths. For a linear threshold trend, with every channel on, a rising threshold thus always lowers the intercept, and a falling one always raises it.

**Numbers for a monolayer MoS$_2$ set**

Take five channels of 200 to 1000 nm on 30 nm of SiO$_2$, with $\mu=30$ cm²/Vs, $R_c=0.6$ kΩ·µm and $V_d=10$ mV. With relative permittivity 3.9, $C=0.115$ µF/cm². The mean threshold is $-2$ V, with a chosen trend $\beta=2$ V/µm. At $V_G=8$ V the middle device has $v=9.995$ V, $n=7.18\times10^{12}$ cm⁻² and $\rho=28.97$ kΩ. Resistances below are in kΩ·µm; the last column is for $v=10$ V in every device.

| $L$ (nm) | $V_T$ (V) | $r$, equal $V_G$ | $r$, equal $n$ |
|---|---|---|---|
| 200 | −2.8 | 6.565 | 6.992 |
| 400 | −2.4 | 12.344 | 12.784 |
| 600 | −2.0 | 18.584 | 18.576 |
| 800 | −1.6 | 25.345 | 24.367 |
| 1000 | −1.2 | 32.695 | 30.159 |

For these lengths the weights are 0.8, 0.5, 0.2, −0.1 and −0.4. At equal gate voltage

$$b_0=5.252+6.172+3.717-2.535-13.078=-0.47\ \text{kΩ·µm},$$

so the apparent resistance of one contact is $-0.24$ kΩ·µm, or $-240$ Ω·µm. The same weights applied to the last column return 1.20 kΩ·µm, the true $2R_c$.

Equation (3) accounts for the error. The lengths are symmetric about 0.6 µm, so $\mu_3=0$ and $M=0.08-0.36=-0.28$ µm². The first-order error is $28.97\times2\times(-0.28)/9.995=-1.62$ kΩ·µm, against $-1.67$ in the full fit. The apparent sheet resistance is 32.6 kΩ, about 13% above $\rho$.

The fit has $R^2=0.998$. That looks good because the resistances span 26 kΩ·µm, but the largest residual, 0.54 kΩ·µm, is nearly half of $2R_c$. A high $R^2$ says little about an intercept so small on the scale of the plot.

With the same lengths and mean threshold, a total threshold span of 1.16 V brings the five-device intercept to zero; the example has 1.6 V. For the 200 and 1000 nm devices alone, with the shorter at $V_T=-2$ V, the formula for $\Delta V$ gives 1.42 V. Reversing the trend gives an apparent $2R_c$ of 2.79 kΩ·µm, more than twice the true value. This error is less conspicuous, because a poor contact is a believable result.

The gate dependence can offer a clue. Since $\rho\propto1/v$, the first-order error scales as $1/v^2$. The apparent $2R_c$ is $-3.57$, $-0.47$ and $+0.47$ kΩ·µm at $V_G=4$, 8 and 13 V, while the model's true value stays at 1.20. The last figure is positive and still wrong by 61%. With the trend reversed, the apparent value falls from 5.60 to 1.91 kΩ·µm between 4 and 13 V. A real gate-dependent contact resistance can also fall, so in that case the clue is ambiguous.

**A threshold shift that leaves the plot straight**

Suppose instead that $V_T=V_\infty-A/L$, with $A>0$, so that short channels turn on earlier. Let $v$ and $\rho$ now refer to $V_T=V_\infty$. The overdrive of a device is $v+A/L$, and for $A/(vL)\ll1$

$$\frac{L}{\mu C(v+A/L)}=\rho\left[L-\frac{A}{v}+\frac{A^2}{v^2L}-\dots\right].$$

The first correction is the same for every length. It goes entirely into the intercept, and curvature appears only at second order. With $V_\infty=-2$ V, $V_G=8$ V and $A=0.3$ V·µm, the first-order error is $-28.97\times0.3/9.995=-0.87$ kΩ·µm. The full fit gives $2R_c=0.45$ instead of 1.20 kΩ·µm, with $R^2=0.9999975$. Here straightness gives no warning at all.

This assumes a uniform threshold within each channel. If the extra charge sits near the contacts, the channel resistance is instead the integral of $dx/[q\mu n(x)]$. A fixed edge contribution may then reasonably be counted as part of the contact.

**Random thresholds**

If threshold scatter has the same distribution at every length, the average of $\rho_i$ is the same for all devices, and $\sum w_iL_i=0$ removes the mean error of the intercept. A single chip still has an error. For independent shifts of standard deviation $s$, (2) gives, to first order,

$$\text{s.d.}(b_0)=\frac{\rho s}{v}\sqrt{\sum_i(w_iL_i)^2}.$$

For the five lengths the root is 0.496 µm. With $s=0.4$ V the spread is $28.97\times0.4\times0.496/9.995=0.58$ kΩ·µm, about half of $2R_c$. One set of five devices can thus be well off without any underlying trend.

**Hold the density fixed, but find the threshold carefully**

Set $V_G=V_T+\text{constant}$ separately for each device. With equal $C$ this equalises $n$. If the mobility at that density is also common to the devices, all $\rho_i$ agree. The intercept is then $2R_c$ at that density, even if $R_c$ depends on the channel density, provided that dependence is common to the devices. A back gate also acts on the semiconductor under the metal, and that region need not share the threshold shift of the channel. If $R_c$ follows $V_G$ itself, equal overdrive makes the contacts unequal and the intercept becomes $\sum_iw_i\,2R_{c,i}$ plus nothing from the channel. For $R_c\propto(V_G+2\ \text{V})^{-1}$, equal to 0.6 kΩ·µm at $V_G=8$ V, setting $V_G-V_T=10$ V with exact thresholds gives 1.35 kΩ·µm, while the devices' own $2R_c$ lie between 1.11 and 1.30. That is much closer than the equal-$V_G$ result, but not exact. If $C$ differs, match $Cv/q$ rather than $v$.

The threshold itself must not carry a contact error. One method extends the tangent of the transfer curve to zero current. Put $k=2R_c\mu C$. From the formula for $r$,

$$I=\frac{\mu CV_dv}{L+kv},\qquad g_m=\frac{dI}{dV_G}=\frac{\mu CV_dL}{(L+kv)^2}.$$

Hence $I/g_m=v+kv^2/L$, and a tangent taken at overdrive $v_m$ reaches zero at

$$V_G-\frac{I}{g_m}=V_T+\frac{V_d}{2}-\frac{kv_m^2}{L}.$$

The last term is a false, length-dependent threshold shift. For $v_m=5$ V it is $-0.52$ V at 200 nm and $-0.10$ V at 1000 nm. If these thresholds are used to set a nominal overdrive $v$, the true one is $v-kv_m^2/L$, and for small $k$

$$\frac{L}{\mu C(v-kv_m^2/L)}\simeq L\rho+\frac{kv_m^2}{\mu Cv^2}=L\rho+2R_c\left(\frac{v_m}{v}\right)^2.$$

The intercept is multiplied by $1+(v_m/v)^2$. For $v=10$ V this is 1.25, or 1.50 kΩ·µm; the full calculation gives 1.52. Nominally equal overdrive has produced a new error.

The quantity $Y=I/\sqrt{g_m}$ avoids this when $R_c$ is constant. Let the sheet conductance be any increasing function $g(v)$. Then $V_d/I=2R_c+L/g$. Differentiating with respect to $V_G$ removes $R_c$:

$$\frac{V_dg_m}{I^2}=\frac{Lg'}{g^2}\quad\Rightarrow\quad Y^2=\frac{V_dg^2}{Lg'}.$$

For constant mobility $g=\mu Cv$, so $Y=v\sqrt{\mu CV_d/L}$. A straight line through $Y(V_G)$ reaches zero at $V_T+V_d/2$, and the common $V_d/2$ is harmless.

A mobility of the form $\mu_0/(1+\theta v)$, with constant $\mu_0$ and $\theta$, still leaves $Y$ straight, because then $g^2/g'=\mu_0Cv^2$. Other density dependences generally make $Y$ curved, and the fitted threshold then depends on the fitting window. Take $\mu\propto(V_G-V_T)^{0.3}$, equal to 30 cm²/Vs at 10 V. A window of 3 to 13 V in gate voltage for every device, sampled at six evenly spaced points, covers different overdrives, and the subsequent equal-overdrive fit gives $2R_c=0.96$ kΩ·µm. Moving each window to 5–15 V above that device's estimated threshold, and repeating until the estimate settles, gives every device the same threshold error. The result returns to 1.20.

A gate-dependent contact is harder, because $R_c$ no longer drops out of the derivative. For $R_c\propto(V_G-V_T)^{-1/2}$, equal to 0.6 kΩ·µm at 10 V, the moved-window procedure gives 1.33 kΩ·µm where the true value is 1.21, an error of about 11%.

**How this compares with real devices**

The mobility and contact resistance are rough, plausible values for monolayer MoS$_2$; many real contacts are worse. The threshold trend is chosen, not predicted. It amounts to a density difference of $1.15\times10^{12}$ cm⁻² between the end devices, 16% of the mean. Adding a finite density of states at 300 K (mass $0.5m_e$, two spins and two valleys) changes the equal-$V_G$ intercept only from $-0.471$ to $-0.465$ kΩ·µm. The oxide field estimated from the carrier density, $qn$ divided by the oxide permittivity, is at most 3.6 MV/cm at $V_G=8$ V and 5.3 MV/cm at 13 V, both below the rough 10 MV/cm breakdown field of good SiO$_2$. If positive fixed charge at the channel causes the negative thresholds, the field is lower still. Two assumptions need particular care. The first is a stable threshold: traps and hysteresis can move it between sweeps. By (3), a threshold error linear in length and spanning only 0.12 V across this set changes $2R_c$ by 10% at $V_G=8$ V. The second is a common mobility, which matching the density does not ensure. A mobility trend of only 1.2% across the set also changes $2R_c$ by 10%, and independent mobility variations with a standard deviation of 5% give the intercept a spread of 0.72 kΩ·µm.

For your own data, plot the extracted threshold against length before trusting the intercept, and repeat the fit at several matched densities. Look also at $r/L$. If all devices share one sheet resistance and one positive contact resistance, it equals $\rho+2R_c/L$ and must fall with length. In the equal-$V_G$ column above it falls from 32.8 to 30.9 kΩ between 200 and 400 nm, then rises to 32.7 kΩ at 1000 nm. That rise shows that the devices do not share both values. A falling $r/L$ does not prove the opposite: in the example with $V_T=V_\infty-A/L$ it falls throughout, although the intercept is wrong.
